# Where a film's staircase joint density of states meets the bulk curve

## The physical situation

The thickness of a thin semiconductor film can be found optically by fitting its measured response with a model dielectric function. For a thick film of a direct-gap semiconductor, the absorptive part of that function can be built, near the gap, on a joint density of states that rises as the square root of the photon energy above the gap. In a film some tens of nanometres thick, motion along the normal is quantized, and the simplest model replaces the smooth rise by a staircase. Both curves describe the same material, so they must be related. Does the staircase cross the square-root curve, run around it, or stay on one side?

For hard walls and equal-index transitions, the staircase stays on or below the bulk curve and meets it at the upper corner of every step. "Touch" is meant in this sense. It does not mean tangency, and it does not refer to the value just before a step.

## Assumptions and conventions

1. The film occupies $0<z<L$, and the envelope functions vanish at both faces. In the plane it is large and uniform.
2. One conduction band and one valence band have isotropic parabolic masses $m_e$ and $m_h$. The reduced mass is $\mu=m_em_h/(m_e+m_h)$.
3. The photon wavevector is negligible, so electron and hole states have the same in-plane wavevector. The interband matrix element between cell-periodic functions is constant, and it multiplies the overlap of the two envelopes.
4. The valence band is full and the conduction band empty. Electron-hole attraction and broadening are left out.

The joint density of states $J(E)$ is the number of allowed transitions per unit volume and energy at photon energy $E$. Spin is conserved in a transition, which gives a factor 2. At a jump, $J$ is assigned its value just above the threshold. The excess energy is $\varepsilon=E-E_g$, where $E_g$ is the bulk gap.

## Lemma 1: equal-index transitions

**Statement.** An electron subband $n$ and a hole subband $m$ are connected by light only if $n=m$. The transition energy is
$$E=E_g+n^2E_1+\frac{\hbar^2k_\parallel^2}{2\mu},\qquad E_1=\frac{\hbar^2\pi^2}{2\mu L^2}.$$

**Proof.** The envelopes that vanish at $z=0$ and $z=L$ are $\sqrt{2/L}\,\sin(n\pi z/L)$ with $n=1,2,\dots$ They do not contain the mass, so electrons and holes share the same set. Their overlap is
$$\frac2L\int_0^L\sin\frac{n\pi z}{L}\sin\frac{m\pi z}{L}\,dz=\frac1L\int_0^L\left[\cos\frac{(n-m)\pi z}{L}-\cos\frac{(n+m)\pi z}{L}\right]dz.$$
The second cosine integrates to zero because $n+m$ is a positive integer. The first also integrates to zero if $n\ne m$, and gives 1 if $n=m$.

An electron and a hole of index $n$ and in-plane wavevector $k_\parallel$ have the combined energy
$$E_g+\frac{\hbar^2}{2}\left(\frac1{m_e}+\frac1{m_h}\right)\left(\frac{n^2\pi^2}{L^2}+k_\parallel^2\right),$$
and the sum of inverse masses is $1/\mu$. ∎

The rule matters for the count. If every pair $(n,m)$ were allowed, the number of steps would grow much faster than the number of equal-index pairs.

## Lemma 2: the film

**Statement.** With $k_E=\sqrt{2\mu\varepsilon}/\hbar$ and $x=k_EL/\pi$,
$$J_{\rm film}=s\,\lfloor x\rfloor,\qquad s=\frac{\mu}{\pi\hbar^2L},$$
where $\lfloor x\rfloor$ is the largest integer not exceeding $x$.

**Proof.** Let the film have area $S$, with periodic boundary conditions in the plane. Each wavevector then occupies an area $4\pi^2/S$. For subband $n$, the transitions with energy up to $E$ fill a disk with
$$k_\parallel^2=\frac{2\mu}{\hbar^2}(\varepsilon-n^2E_1).$$
Including spin, their number is
$$2\,\frac{S}{4\pi^2}\,\pi k_\parallel^2=\frac{S}{2\pi}k_\parallel^2=\frac{S\mu}{\pi\hbar^2}(\varepsilon-n^2E_1).$$
Its energy derivative, divided by the volume $SL$, is $s$. This is the same for every open subband.

Subband $n$ is open when $n^2E_1\le\varepsilon$. Since
$$\frac{\varepsilon}{E_1}=\frac{2\mu\varepsilon L^2}{\hbar^2\pi^2}=\left(\frac{k_EL}{\pi}\right)^2=x^2,$$
the condition is $n\le x$, which holds for $\lfloor x\rfloor$ subbands. ∎

## Lemma 3: the bulk

**Statement.** For the same masses,
$$J_{\rm bulk}=\frac1{2\pi^2}\left(\frac{2\mu}{\hbar^2}\right)^{3/2}\sqrt{\varepsilon}=s\,x.$$

**Proof.** In a periodic box of volume $V$, each wavevector occupies $8\pi^3/V$. Transitions up to energy $E$ fill a sphere of radius $k_E$. Their number, with spin, is
$$2\,\frac{V}{8\pi^3}\,\frac{4\pi}{3}k_E^3=\frac{V k_E^3}{3\pi^2}.$$
From $k_E^2=2\mu\varepsilon/\hbar^2$ it follows that $dk_E/dE=\mu/(\hbar^2k_E)$. Differentiating the number and dividing by $V$ gives
$$J_{\rm bulk}=\frac{k_E^2}{\pi^2}\frac{dk_E}{dE}=\frac{\mu k_E}{\pi^2\hbar^2}.$$
Inserting $k_E=\sqrt{2\mu/\hbar^2}\,\sqrt\varepsilon$ gives the first form in the statement. Writing $k_E=\pi x/L$ gives the second. ∎

The thickness in $sx$ is only a choice of unit: $s$ contains $1/L$ and $x$ contains $L$, so the bulk density does not depend on $L$.

## Theorem

**Under the stated assumptions, for every $E>E_g$,**
$$\frac{J_{\rm film}(E)}{J_{\rm bulk}(E)}=\frac{\lfloor x\rfloor}{x}\le1,$$
**with equality if and only if $E=E_n=E_g+n^2E_1$ for some $n=1,2,\dots$**

**Proof.** The ratio follows from Lemmas 2 and 3. By definition $\lfloor x\rfloor\le x$, with equality if and only if $x$ is an integer. Above the gap $x>0$, so this integer is some $n\ge1$, and $x^2=\varepsilon/E_1=n^2$ gives $E=E_n$. ∎

**The shape of the contact.** Just below $E_n$ the film has $n-1$ steps, while the bulk curve is close to $n$ steps. At $E_n$ the film jumps to $n$ and meets the curve. Above $E_n$ the step is flat, whereas
$$\frac{d}{dE}\frac{J_{\rm bulk}}{s}=\frac{d}{dE}\sqrt{\frac{\varepsilon}{E_1}}=\frac1{2nE_1}\quad\text{at }E=E_n.$$
The bulk curve leaves the corner with a positive slope, so the contact is not tangential.

**Why the corners fit.** Cut the bulk sphere into thin slabs of fixed $k_z$. By the disk count of Lemma 2, every $k_z$ with $|k_z|<k_E$ contributes the same in-plane density $\mu/(\pi\hbar^2)$. Per unit length there are $dk_z/2\pi$ values of $k_z$, so the bulk weight is
$$\int_{-k_E}^{k_E}\frac{dk_z}{2\pi}=\frac{k_E}{\pi}.$$
The film replaces this continuous weight by $1/L$ for each plane $k_z=\pi/L,2\pi/L,\dots$ up to $k_E$. When $k_E$ reaches a plane, the planes account for the whole weight. Between planes, the remainder is missing.

## The size of the gap between the curves

**Proposition 1.** Averaged over energy from $E_n$ to $E_{n+1}$, the film lies below the bulk by
$$\frac{n+2/3}{2n+1}=\frac12+\frac1{6(2n+1)}$$
steps.

**Proof.** In this interval the shortfall is $x-n$ steps. Since $\varepsilon=x^2E_1$, the energy element is $2xE_1\,dx$ and the interval has length $(2n+1)E_1$. The average is therefore
$$\frac1{2n+1}\int_n^{n+1}(x-n)\,2x\,dx.$$
The two parts of the integral are
$$\int_n^{n+1}2x^2dx=2n^2+2n+\tfrac23,\qquad n\int_n^{n+1}2x\,dx=2n^2+n.$$
Their difference is $n+2/3=\tfrac12(2n+1)+\tfrac16$. ∎

The average exceeds one half because equal intervals of $x$ cover more energy near the upper end, where the shortfall is larger.

**Thick-film limit.** At fixed energy above the gap, the shortfall relative to the bulk is
$$\frac{x-\lfloor x\rfloor}{x}<\frac1x=\frac{\pi}{k_EL},$$
which vanishes as $L\to\infty$. The average shortfall per unit volume tends to $s/2$ at high index. Multiplied by $L$, this is $\mu/(2\pi\hbar^2)$ per unit area, independent of thickness, as expected of a surface correction. In the opposite limit, $x<1$, the film has no transitions although the bulk already absorbs.

## Two cases beyond a single parabolic mass

**Proposition 2.** The contacts persist in each of these cases:

(a) The reduced mass is $\mu_\parallel$ in the plane and $\mu_z$ along the normal, and the bulk curve uses the same two masses.

(b) The bulk transition energy is $E_g+w(k)$, where $w$ is smooth and increasing, $w(0)=0$, and the hard walls still select $k_z=n\pi/L$ with equal-index transitions.

**Proof of (a).** The film step is $\mu_\parallel/(\pi\hbar^2L)$, since the disk count involves the in-plane mass. The thresholds involve $\mu_z$. In the bulk, the sphere becomes an ellipsoid with semi-axes $k_\parallel=\sqrt{2\mu_\parallel\varepsilon}/\hbar$ (twice) and $k_z=\sqrt{2\mu_z\varepsilon}/\hbar$. The number of transitions per volume is
$$\frac{k_\parallel^2k_z}{3\pi^2}=\frac1{3\pi^2}\,\frac{2\mu_\parallel}{\hbar^2}\,\frac{\sqrt{2\mu_z}}{\hbar}\,\varepsilon^{3/2}.$$
Its energy derivative is
$$\frac{\mu_\parallel}{\pi^2\hbar^2}\,\frac{\sqrt{2\mu_z\varepsilon}}{\hbar}=\frac{\mu_\parallel}{\pi\hbar^2L}\,\frac{k_zL}{\pi}.$$
The ratio of film to bulk is again $\lfloor x\rfloor/x$, now with $x=k_zL/\pi$.

**Proof of (b).** Let $k(E)$ solve $w(k)=\varepsilon$. Subband $n$ contains $S[k^2-(n\pi/L)^2]/(2\pi)$ transitions up to energy $E$. At fixed $n$, its density per area is $(k/\pi)\,dk/dE$, the same for every open subband. Hence
$$J_{\rm film}=\frac{k}{\pi L}\frac{dk}{dE}\left\lfloor\frac{kL}{\pi}\right\rfloor,\qquad J_{\rm bulk}=\frac{k^2}{\pi^2}\frac{dk}{dE}.$$
Their ratio is $\lfloor x\rfloor/x$ with $x=kL/\pi$. ∎

In case (b) the treads are no longer flat, and the bulk curve is no longer a square root, but the corners still lie on it.

## Consequence for the dielectric function

For a vector potential of amplitude $A$, the transition rate per volume is proportional to $A^2J$, because the matrix element is constant. The absorbed power is this rate times $E$. It is also proportional to $E\,\epsilon_2F^2$, where $\epsilon_2$ is the absorptive part of the dielectric function and the field amplitude $F$ is proportional to $EA$. Equating the two gives
$$E\,A^2J\propto E\,\epsilon_2\,E^2A^2\quad\Longrightarrow\quad\epsilon_2\propto\frac{J}{E^2}.$$
If film and bulk have the same matrix element for the chosen polarization, the factor cancels in their ratio, and $\epsilon_2$ has the same contacts as $J$. The condition is restrictive. For heavy holes in GaAs it fails: at a subband edge the squared matrix element for light polarized in the plane is $3/2$ of its bulk average over directions, and for polarization along the normal it vanishes.

## Worked example: a 20 nm film

Take rough typical values for GaAs: $E_g=1.42$ eV, $m_e=0.067\,m_0$ and a heavy-hole mass $m_h=0.35\,m_0$, where $m_0$ is the free-electron mass. This hole mass is the one along [001], used here as if isotropic. The real heavy-hole band is warped and heavier in other directions; with Luttinger parameters 6.98, 2.06 and 2.93, its bulk joint density is about 10% above the isotropic curve used below. Then $\mu=0.05624\,m_0$. With $\hbar^2/(2m_0)=0.03810$ eV nm²,
$$E_1=\frac{\pi^2(0.03810)}{(0.05624)(20.0)^2}\ \text{eV}=16.72\ \text{meV},$$
$$s=\frac{0.05624}{2\pi(0.03810)(20.0)}=0.01175\ \text{eV}^{-1}\text{nm}^{-3}.$$
The step is $1.175\times10^{19}$ eV⁻¹ cm⁻³.

The second threshold lies $4E_1=66.87$ meV above the gap, at 1.4869 eV. There the film has two steps, or 0.0235 eV⁻¹ nm⁻³. The square-root formula gives separately
$$\frac1{2\pi^2}\left(\frac{0.05624}{0.03810}\right)^{3/2}\sqrt{0.06687}=0.0235\ \text{eV}^{-1}\text{nm}^{-3}.$$
The fourth threshold is at 1.6875 eV, with both densities equal to 0.0470 eV⁻¹ nm⁻³.

Direct counts of discrete wavevectors in large periodic boxes give the same picture. Just below and just above the fourth threshold the film count is 2.997 and 4.002 steps, and the bulk count around it is 3.976. The last value is 0.6% below 4 because the discrete wavevectors of a finite box do not fill a narrow energy shell evenly. If unequal indices were allowed, 28 pairs would be open at this energy instead of 4.

## What a real GaAs film changes

The thickness and masses are in the range of real GaAs films between AlGaAs barriers, but hard walls are not. Take rough barriers of 0.25 eV for electrons and 0.15 eV for holes, with the same masses inside and outside. Matching the envelope and its slope gives $k\tan(kL/2)=\kappa$ for even states and $-k\cot(kL/2)=\kappa$ for odd ones. Here $\kappa^2=k_0^2-k^2$ and $k_0=\sqrt{2mV}/\hbar$, for carrier mass $m$ and barrier height $V$. Both conditions are contained in
$$kL=n\pi-2\arcsin(k/k_0).$$
Thus $k<n\pi/L$, and the thresholds fall. The first moves from 16.7 to 12.9 meV above the gap, the fourth from 267 to 199 meV. If each equal-index pair keeps full weight and the density is still divided by $L$, the corners now stand above the bulk curve, by 14% at $n=1$ and 16% at $n=4$.

This has a direct meaning for thickness measurement. Define an apparent thickness $L_n$ by inserting the true threshold into the hard-wall formula. Since the excess energy is then $n^2E_1(L/L_n)^2$, the corner-to-bulk ratio is $L_n/L$. A hard-wall fit to these thresholds would return about 23 nm for a 20 nm film. With rough barrier masses of $0.092\,m_0$ for electrons and $0.39\,m_0$ for holes, and the conduction nonparabolicity given below, the value runs from 23.3 nm at $n=1$ to 24.0 nm at $n=4$. The selection rule also loosens: among the first four levels, the smallest equal-index squared overlap is 0.90 and the largest unequal-index one is 0.011. Higher hole levels take part too: the fourth electron level has a squared overlap of about 0.03 with the sixth hole level.

The other neglected effects, each taken separately with hard walls, are as follows.

- **In-plane hole mass.** If the coupling between heavy and light holes is left out, a rough in-plane heavy-hole mass is $0.11\,m_0$. This lowers the step to 0.74 of its isotropic value. The contact of Proposition 2(a) requires a bulk curve with the same anisotropy; relative to the isotropic curve, the corners are 26% low. In a real film the coupling makes the in-plane mass differ from subband to subband, and can even reverse its sign, so these figures hold only for the uncoupled model. With the coupling included and hard walls, the lowest subband has an in-plane mass near $0.14\,m_0$ at its edge, and its step is about 0.80 of the isotropic value.
- **Nonparabolicity.** Let the conduction energy $e$ obey $e(1+\alpha e)=\hbar^2k^2/(2m_e)$ with a rough $\alpha=0.6$ eV⁻¹. The first threshold drops by 0.1 meV and the fourth by 24 meV. By Proposition 2(b), the contacts move with the bulk curve.
- **Light holes.** With an isotropic mass of $0.09\,m_0$, they form a second staircase starting 24.5 meV above the gap. With heavy and light holes uncoupled, each staircase meets its own bulk curve, but the sums do not meet at the first four heavy-hole thresholds. There the summed film density is 0.64, 0.86, 0.93 and 0.97 of the summed bulk density.
- **Broadening.** A symmetric Gaussian of standard deviation 5 meV is narrow compared with the spacing of the steps. At $E_n$ the earlier steps are complete and the new one is half developed, so the film shows $n-\tfrac12$ steps. Relative to the unbroadened bulk curve, this is 50% low at $n=1$ and 12.5% low at $n=4$.
- **Electron-hole attraction.** With relative permittivity 13, the exciton binding energy in the bulk is 4.5 meV and its radius is 12 nm. Attraction raises the probability of finding the pair at one point, and hence the absorption. It also adds exciton peaks just below each threshold; these are left out of the ratios below, although they reshape a measured spectrum near the corners. With $R$ the bulk binding energy and $q=2\pi\sqrt{R/\varepsilon}$, the bulk absorption is multiplied by $q/(1-e^{-q})$, which is 3.40 at the first threshold and 1.46 at the fourth. In the strictly two-dimensional limit, the factor for a subband is $2/(1+e^{-q})$, with $\varepsilon$ in $q$ now measured from that subband's own threshold. It is 2 for a newly opened subband and falls towards 1 far above the threshold. Numerical Coulomb wave functions confirm both formulas. With the two-dimensional factor applied to each open subband, the film-to-bulk absorption ratio becomes 0.59 at $n=1$ and 1.09 at $n=4$. These ratios belong to the two-dimensional limit and are not predictions for the 20 nm film, which is thicker than the exciton radius. If the attraction is averaged over the first electron and hole envelopes of this film, and coupling between subbands is left out, the factor at the first threshold falls from 2 to about 1.3, and the ratio there from 0.59 to about 0.38.

Thermal filling is negligible in an undoped film at 300 K: with the Fermi level near midgap, the occupation factor at the band edges is about $10^{-12}$.

For these numbers, the corner contact is therefore a property of the hard-wall model that a measured spectrum need not show. It remains a useful check on a film model: with broadening, attraction and heavy-light coupling switched off and hard walls imposed, each heavy-hole or light-hole staircase must meet the bulk curve built from the same masses. The numerical output lists the values for all four thresholds.

## Table of computed values

```
Film thickness L = 20.0 nm, gap = 1.42 eV
Masses (m0): electron 0.067, heavy hole 0.35
hbar^2/(2 m0) = 0.03810 eV nm^2
Reduced mass mu = 0.05624 m0
First confinement energy E1 = 16.72 meV
Step height = 0.01175 1/(eV nm^3)
Step height = 1.175e+19 1/(eV cm^3)
n | excess meV | threshold eV | bulk J, 1/(eV nm^3)
1 | 16.72 | 1.4367 | 0.01175
2 | 66.87 | 1.4869 | 0.02349
3 | 150.45 | 1.5705 | 0.03524
4 | 267.47 | 1.6875 | 0.04698
Counted JDOS in steps: n | film below | film above | bulk
1 | 0.000 | 1.000 | 0.994
2 | 0.998 | 2.001 | 1.988
3 | 1.994 | 2.999 | 2.982
4 | 2.997 | 4.002 | 3.976
Mean shortfall in steps, thresholds n to n+1, n=1..4:
  0.5556, 0.5333, 0.5238, 0.5185
All index pairs open at threshold 4: 28 (equal-index: 4)
Barriers: electron 0.25 eV, hole 0.15 eV
Finite barriers: n | excess meV | film corner/bulk
1 | 12.9 | 1.140
2 | 51.2 | 1.143
3 | 113.9 | 1.149
4 | 198.7 | 1.160
Largest unequal-index squared overlap = 0.0106
Smallest equal-index squared overlap = 0.9035
In-plane heavy-hole mass = 0.11 m0
Step height ratio, in-plane/isotropic = 0.740
Nonparabolicity alpha = 0.6 1/eV; shifts n=1..4 (meV):
  -0.12, -1.77, -8.35, -24.10
Light-hole mass 0.09 m0, first excess = 24.48 meV
Heavy+light film/bulk at heavy-hole thresholds n=1..4:
  0.639, 0.857, 0.930, 0.967
Relative permittivity = 13.0
Exciton Rydberg = 4.53 meV
Exciton radius = 12.2 nm
Bulk Coulomb enhancement at thresholds n=1..4:
  3.40, 2.03, 1.64, 1.46
Film/bulk with Coulomb factors (2D limit), n=1..4:
  0.59, 0.92, 1.04, 1.09
Gaussian width sigma = 5.0 meV; film steps n=1..4:
  0.500, 1.500, 2.500, 3.500
kT at 300 K = 25.85 meV
Thermal factor exp(-gap/2kT) = 1.2e-12
```
